# Twelvefold resolved shear stress at the rim of a (111) wafer

**Premises.** The wafer is a flat cubic crystal disc with face normal $\mathbf n=[111]/\sqrt3$. It slips on the twelve systems $\{111\}\langle110\rangle$. Both faces and the edge are free of traction. The hoop stress $S$ at the rim is the same at every azimuth, with tension positive. Stresses are those present before slip relaxes them.

**Axes.** In the wafer plane take

$$\mathbf e_1=\frac{[1\bar10]}{\sqrt2},\qquad \mathbf e_2=\frac{[11\bar2]}{\sqrt6},\qquad \mathbf e_1\times\mathbf e_2=\mathbf n .$$

The azimuth $\theta$ of a rim point is the angle of its radius, counted from $\mathbf e_1$ towards $\mathbf e_2$. In-plane $\langle110\rangle$ directions lie at even multiples of $\pi/6$, in-plane $\langle112\rangle$ directions at odd multiples.

**Resolved shear stress.** For a slip plane with unit normal $\mathbf m$ and a unit slip direction $\mathbf b$ in that plane, $\tau=\mathbf m\cdot\boldsymbol\sigma\,\mathbf b$. Reversing $\mathbf m$ or $\mathbf b$ changes the sign of $\tau$, so systems are compared by $|\tau|$.

## Problem 1. Stress at the rim

Find the stress tensor at azimuth $\theta$ and the resolved shear stress on a system $(\mathbf m,\mathbf b)$.

**Solution.** The unit radius and unit tangent are

$$\mathbf r=\cos\theta\,\mathbf e_1+\sin\theta\,\mathbf e_2,\qquad \mathbf t=-\sin\theta\,\mathbf e_1+\cos\theta\,\mathbf e_2 .$$

The free edge gives $\boldsymbol\sigma\mathbf r=0$. The free faces give $\boldsymbol\sigma\mathbf n=0$. The hoop component is what remains:

$$\boldsymbol\sigma=S\,\mathbf t\,\mathbf t^{T},\qquad \tau=S\,(\mathbf m\cdot\mathbf t)(\mathbf b\cdot\mathbf t).$$

The rim is in uniaxial stress along its tangent. A walk around the rim therefore turns the loading axis through all directions of the (111) plane.

## Problem 2. Elastic response along the rim

Show that the elastic hoop strain produced by $S$ does not depend on $\theta$. Evaluate Young's modulus along the rim for silicon.

**Solution.** Let $t_1,t_2,t_3$ be the components of $\mathbf t$ on the cube axes, and let $s_{11},s_{12},s_{44}$ be the cubic compliances, with $s_{44}$ referred to engineering shear strain. Under $\sigma_{ij}=S\,t_it_j$ the strain along $\mathbf t$ is

$$\frac{\varepsilon}{S}=s_{11}\sum_i t_i^4+(2s_{12}+s_{44})\sum_{i<j}t_i^2t_j^2 .$$

Two conditions fix both sums: $\sum t_i=0$, because $\mathbf t\perp[111]$, and $\sum t_i^2=1$.

- Squaring the first gives $\sum_{i<j}t_it_j=-\tfrac12$.
- Squaring this gives $\sum_{i<j}t_i^2t_j^2+2t_1t_2t_3\sum_i t_i=\tfrac14$. The second term vanishes, so $\sum_{i<j}t_i^2t_j^2=\tfrac14$.
- Then $\sum t_i^4=1-2\cdot\tfrac14=\tfrac12$.

Hence

$$\frac1E=\frac{s_{11}}2+\frac{2s_{12}+s_{44}}4$$

at every azimuth. The compliances follow from the stiffnesses:

$$s_{11}=\frac{C_{11}+C_{12}}{(C_{11}-C_{12})(C_{11}+2C_{12})},\quad s_{12}=\frac{-C_{12}}{(C_{11}-C_{12})(C_{11}+2C_{12})},\quad s_{44}=\frac1{C_{44}} .$$

The compiled values for silicon (Oses 2018, temperature not stated) are $C_{11}=$ 165.64 GPa, $C_{12}=$ 63.94 GPa and $C_{44}=$ 79.51 GPa. They give $E=$ 169 GPa.

A uniform elastic hoop strain thus goes with a uniform $S$. Any dependence of $\tau$ on azimuth comes from the orientation of the slip systems.

## Problem 3. One inclined slip plane

Find $\tau(\theta)$ for the three slip directions in the plane $(11\bar1)$.

**Solution.** With $\mathbf m_0=[11\bar1]/\sqrt3$,

$$\mathbf m_0\cdot\mathbf e_1=0,\qquad \mathbf m_0\cdot\mathbf e_2=\frac{1+1+2}{\sqrt{18}}=\frac{2\sqrt2}3,\qquad \mathbf m_0\cdot\mathbf t=\frac{2\sqrt2}3\cos\theta .$$

The slip directions are $[1\bar10]$, $[101]$ and $[011]$, each divided by $\sqrt2$. Their projections on the tangent are

$$-\sin\theta,\qquad -\frac1{\sqrt3}\cos\!\left(\theta-\frac\pi3\right),\qquad -\frac1{\sqrt3}\cos\!\left(\theta+\frac\pi3\right).$$

Multiply by $S\,\mathbf m_0\cdot\mathbf t$ and use $2\cos x\cos y=\cos(x+y)+\cos(x-y)$. Label the systems A, B and C in the same order:

$$\tau_A=-\frac{\sqrt2}3\,S\sin2\theta,$$

$$\tau_B=-\frac{\sqrt6}9\,S\left[\cos\!\left(2\theta-\frac\pi3\right)+\frac12\right],$$

$$\tau_C=-\frac{\sqrt6}9\,S\left[\cos\!\left(2\theta+\frac\pi3\right)+\frac12\right].$$

Check: $[1\bar10]=[101]-[011]$ requires $\tau_A=\tau_B-\tau_C$. The difference of the two cosines is $2\sin2\theta\sin(\pi/3)=\sqrt3\sin2\theta$, and $\sqrt6\cdot\sqrt3/9=\sqrt2/3$, as required.

The slip direction of system A lies in the wafer surface, since $[1\bar10]\cdot[111]=0$. Those of B and C are inclined to it.

## Problem 4. All twelve systems

Extend the result to the other three slip planes.

**Solution.** *Plane (111).* Here $\mathbf m=\mathbf n$ and $\mathbf n\cdot\mathbf t=0$. Its three systems carry $\tau=0$ at every azimuth.

*Planes $(\bar111)$ and $(1\bar11)$.* The cyclic permutation $(a,b,c)\to(c,a,b)$ is a rotation about $[111]$ that maps the set of slip systems onto itself. It takes $[1\bar10]$ to $[01\bar1]$, whose components on $\mathbf e_1,\mathbf e_2$ are $-\tfrac12$ and $\tfrac{\sqrt3}2$. The rotation angle is therefore $+2\pi/3$. Applied $k$ times to a system of Problem 3, it gives

$$\tau^{(k)}(\theta)=\tau^{(0)}\!\left(\theta-\frac{2\pi k}3\right),\qquad k=0,1,2 .$$

| $k$ | Slip plane | A direction | B direction | C direction |
|---|---|---|---|---|
| 0 | $(11\bar1)$ | $[1\bar10]$ | $[101]$ | $[011]$ |
| 1 | $(\bar111)$ | $[01\bar1]$ | $[110]$ | $[101]$ |
| 2 | $(1\bar11)$ | $[\bar101]$ | $[011]$ | $[110]$ |

The count is three unstressed systems, three of type A and six of types B and C.

## Problem 5. Envelope of the A systems

For each azimuth find the largest $|\tau|$ among the three A systems.

**Solution.** From Problems 3 and 4,

$$|\tau_A^{(k)}|=\frac{\sqrt2}3|S|\left|\sin\!\left(2\theta-\frac{4\pi k}3\right)\right| .$$

System $k$ peaks at $\theta=\pi/4+2\pi k/3+j\pi/2$ with integer $j$. Write the peak positions as $\theta=p\,\pi/12$:

| A system | $p$ at its four peaks |
|---|---|
| $(11\bar1)[1\bar10]$ | 3, 9, 15, 21 |
| $(\bar111)[01\bar1]$ | 5, 11, 17, 23 |
| $(1\bar11)[\bar101]$ | 1, 7, 13, 19 |

Together the peaks occupy each odd $p$ once. That makes twelve peaks with pitch $\pi/6$.

Let $\delta_k$ be the distance in azimuth from $\theta$ to the nearest peak of system $k$. Peaks of one system are $\pi/2$ apart, so $\delta_k\le\pi/4$ and

$$|\tau_A^{(k)}|=\frac{\sqrt2}3|S|\cos2\delta_k .$$

This falls as $\delta_k$ grows, so the system with the nearest peak carries the largest stress. With $\delta$ the distance to the nearest of all twelve peaks,

$$\max_k|\tau_A^{(k)}|=\frac{\sqrt2}3|S|\cos2\delta,\qquad 0\le\delta\le\frac\pi{12}.$$

## Problem 6. The twelvefold pattern

Show that the B and C systems do not exceed this envelope. State the largest resolved shear stress $T(\theta)$ over all twelve systems, and count the systems that share it at its extrema.

**Solution.** The square brackets in $\tau_B$ and $\tau_C$ lie between $-\tfrac12$ and $\tfrac32$. Hence

$$|\tau_B|,\,|\tau_C|\le\frac{\sqrt6}9\cdot\frac32\,|S|=\frac{|S|}{\sqrt6}.$$

The lowest value of the A envelope, at $\delta=\pi/12$, is

$$\frac{\sqrt2}3|S|\cos\frac\pi6=\frac{\sqrt2}3\cdot\frac{\sqrt3}2\,|S|=\frac{|S|}{\sqrt6}.$$

The upper bound of B and C equals the lower bound of A. The A envelope is therefore the envelope of all twelve systems:

$$\boxed{T(\theta)=\frac{\sqrt2}3|S|\cos2\delta}$$

On the sector $0\le\theta\le\pi/6$ this reads $T=\tfrac{\sqrt2}3|S|\cos(2\theta-\pi/6)$, and it repeats with period $\pi/6$.

- **Maxima:** twelve, all equal to $\sqrt2\,|S|/3$, at odd multiples of $\pi/12$. Each lies 15° from the neighbouring $\langle110\rangle$ azimuth and 15° from the neighbouring $\langle112\rangle$ azimuth.
- **Minima:** twelve, all equal to $|S|/\sqrt6$, on the $\langle110\rangle$ and $\langle112\rangle$ azimuths.
- **Ratio** of maximum to minimum: $2/\sqrt3=$ 1.155.

*Systems at a maximum.* One system carries $T$. The other two A systems have their nearest peaks $\pi/6$ away and reach half of $T$. The B and C systems stay at or below $|S|/\sqrt6<\sqrt2\,|S|/3$.

*Systems at a minimum.* Two A systems tie, one from the peak on each side. A B system reaches its bound where $\cos(2\theta-\pi/3-4\pi k/3)=1$, a C system where $\cos(2\theta+\pi/3-4\pi k/3)=1$. For $k=0,1,2$ these conditions select odd multiples of $\pi/6$, with one B and one C system at each. So four systems tie at a $\langle112\rangle$ azimuth, where the rim runs along $\langle110\rangle$. Two tie at a $\langle110\rangle$ azimuth, where the rim runs along $\langle112\rangle$.

The two kinds of minimum have equal depth but different numbers of loaded systems. The magnitude $T$ has period $\pi/6$. The set of systems behind it does not.

## Problem 7. From first slip to a fully slipping rim

Let a system slip when $|\tau|$ exceeds a critical value $\tau_c$, the same for all systems (Schmid's law). Find the hoop stress at which the first rim points reach $\tau_c$, the hoop stress at which the whole rim has reached it, and the slipping fraction of the rim in between.

**Solution.** The maxima reach $\tau_c$ first, the minima last:

$$S_1=\frac{3\tau_c}{\sqrt2},\qquad S_2=\sqrt6\,\tau_c,\qquad \frac{S_2}{S_1}=\frac2{\sqrt3}.$$

For $S_1<|S|<S_2$ the condition $T>\tau_c$ holds within a half-width $\delta_c$ of each maximum:

$$\delta_c=\frac12\arccos\frac{3\tau_c}{\sqrt2\,|S|}.$$

Twelve arcs of angular width $2\delta_c$ cover the fraction

$$f=\frac{12\cdot2\delta_c}{2\pi}=\frac{12\,\delta_c}\pi .$$

Check of the ends: $|S|=S_1$ gives $\arccos1=0$ and $f=0$. $|S|=S_2$ gives $\arccos(\sqrt3/2)=\pi/6$ and $f=1$.

*One system per arc.* In this range B and C carry at most $|S|/\sqrt6<\tau_c$ and do not slip. An A system whose peak is not the nearest one has $\delta_k\ge\pi/12$, so it too carries at most $|S|/\sqrt6$. Each arc slips on the single A system listed for its peak in Problem 5.

*Geometry of that slip.* The slip direction lies in the wafer surface, so the slip leaves no step in height on the flat face. The slip plane cuts the surface along the same $\langle110\rangle$ direction. At the maximum this trace makes an angle of $\pi/4$ with the rim tangent.

## Problem 8. A silicon substrate before nitride epitaxy

A (111) silicon substrate of diameter 200 mm is heated before nitride epitaxy and carries a uniform rim hoop stress of 20 MPa. No film is present yet, so both faces are free. Take an assumed critical resolved shear stress of 9 MPa. Find the stress pattern, the spacing of its maxima and the slipping part of the rim.

**Solution.** *Stress pattern.* This part needs no value of $\tau_c$:

| Rim position | Number | Largest resolved shear stress (MPa) |
|---|---|---|
| 15° from $\langle110\rangle$ and $\langle112\rangle$ | 12 | 9.43 |
| on $\langle110\rangle$ | 6 | 8.16 |
| on $\langle112\rangle$ | 6 | 8.16 |

A compressive hoop stress of the same size gives the same table, since $T$ depends on $|S|$.

*Spacing.* Neighbouring maxima are $\pi D/12=$ 52.4 mm apart along the rim, with $D$ the wafer diameter.

*Elastic hoop strain.* With the modulus of Problem 2, $S/E=$ 1.18 × 10⁻⁴, the same at all azimuths.

*Slip.* The assumed $\tau_c$ gives $S_1=$ 19.1 MPa and $S_2=$ 22.0 MPa. The rim stress lies between them, so the model rim slips in twelve separate arcs:

- angular width $2\delta_c=$ 17.3°
- arc length $D\delta_c=$ 30.3 mm
- unslipped gap between arcs 22.1 mm
- slipping fraction of the rim $f=$ 0.578

The gaps are centred on the $\langle110\rangle$ and $\langle112\rangle$ azimuths. These widths are results of the model with its assumed $\tau_c$.

*Where the slip traces point.* Take the maximum at $\theta=\pi/4$, which belongs to $(11\bar1)[1\bar10]$. The surface trace of its slip plane runs along $\mathbf e_1$ and meets the rim again at $\theta=3\pi/4$, another maximum of the same system. The chord has length $D/\sqrt2=$ 141 mm. Since $\tau_A\propto\sin2\theta$, the resolved shear stress has opposite signs at its two ends.

*Lowering the stress.* In this model, bringing the hoop stress below $S_1$ takes every rim point below $\tau_c$. The required reduction is 0.908 MPa, or 4.54 % of the given rim stress.